# Half the Activation Energy for Deposition in a Diffusion-Limited Pore: a numerical check

```python
"""
Result under test: first-order deposition in a deep, diffusion-limited pore has
a wall-averaged growth rate whose apparent activation energy is E/2, when the
diffusivity D and the mouth concentration c0 do not depend on temperature.
For any depth: E_app = E*(1/2 + phi/sinh(2*phi)).

Symbols: d pore diameter, L pore length, k surface rate constant (m/s) with
activation energy E, v mean molecular speed, lam = sqrt(d*D/(4*k)) penetration
depth, phi = L/lam Thiele modulus, s = 4*k/v reaction probability per wall hit.
The pore is open at z = 0 and closed at z = L. SI units inside, eV for energies.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded, solve_toeplitz

kB, eV = const.k, const.e
kB_eV = kB / eV

# ---- chosen inputs (rough values for an MnO film in a porous template) ----
T0 = 600.0                      # K
E = 0.55                        # eV, chosen model value
k0 = 1.0e-3                     # m/s at T0, chosen model value
d, L = 100e-9, 100e-6           # m
p_prec, p_total = 0.01 * const.torr, 0.10 * const.torr
M_prec, M_water = 241.0, 18.0   # g/mol
lattice = 0.444e-9              # m, rocksalt MnO, four Mn per cubic cell
collision_diameter = 0.6e-9     # m, rough
porosity, gas_gap = 0.10, 0.01  # open area fraction; gas layer thickness in m

mass = M_prec * const.atomic_mass
film_volume = lattice**3 / 4


def arrhenius(value_at_T0, energy, T):
    return value_at_T0 * np.exp(-energy / kB_eV * (1 / T - 1 / T0))


def mean_speed(T):
    return np.sqrt(8 * kB * T / (np.pi * mass))


def apparent_energy(rate, T=T0, dT=5.0):
    """Slope of ln(rate) against -1/(kB T), in eV, from two temperatures."""
    lo, hi = T - dT, T + dT
    return -kB_eV * np.log(rate(hi) / rate(lo)) / (1 / hi - 1 / lo)


v0 = mean_speed(T0)
D0 = v0 * d / 3
c0 = p_prec / (kB * T0)


def thiele(k, D, length):
    return length * np.sqrt(4 * k / (d * D))


def effectiveness(phi):
    return np.tanh(phi) / phi


def kinetic_weight(phi):
    return 0.5 + phi / np.sinh(2 * phi)


# ---- finite-difference solution of the pore balance ----
def pore_profile(k, D, length, n=4000):
    """Concentration relative to the mouth, on n+1 equally spaced points."""
    h = length / n
    q = 4 * k * h**2 / (d * D)
    bands = np.ones((3, n))
    bands[1] = -(2 + q)
    bands[2, n - 2] = 2.0       # zero flux at the closed end
    rhs = np.zeros(n)
    rhs[0] = -1.0
    return np.concatenate(([1.0], solve_banded((1, 1), bands, rhs)))


def numerical_mean(k, D, length):
    c = pore_profile(k, D, length)
    return k * trapezoid(c, dx=1 / (len(c) - 1))


lengths = [5e-6, 20e-6, L]
energies_by_length = []
for length in lengths:
    phi_here = thiele(k0, D0, length)
    direct = numerical_mean(k0, D0, length)
    assert abs(direct / (k0 * effectiveness(phi_here)) - 1) < 1e-4
    e_num = apparent_energy(
        lambda T: numerical_mean(arrhenius(k0, E, T), D0, length))
    assert abs(e_num - E * kinetic_weight(phi_here)) < 5e-4
    energies_by_length.append((length, phi_here, e_num))
    # a diffusivity with its own activation energy
    E_D = 0.10
    e_mixed = apparent_energy(lambda T: numerical_mean(
        arrhenius(k0, E, T), arrhenius(D0, E_D, T), length))
    w = kinetic_weight(phi_here)
    assert abs(e_mixed - (w * E + (1 - w) * E_D)) < 5e-4

phi = thiele(k0, D0, L)
lam = L / phi
E_deep = energies_by_length[-1][2]
assert abs(E_deep - E / 2) < 1e-3

# ---- local activation energy along the deep pore ----
local_energy = apparent_energy(
    lambda T: arrhenius(k0, E, T) * pore_profile(arrhenius(k0, E, T), D0, L))
z = np.linspace(0, L, len(local_energy))
local_at = [np.interp(m * lam, z, local_energy) for m in (0, 1, 2, 3)]
for m, value in zip((0, 1, 2, 3), local_at):
    assert abs(value - E * (1 - m / 2)) < 0.01 * E
growth = pore_profile(k0, D0, L)
weighted_energy = trapezoid(growth * local_energy, z) / trapezoid(growth, z)
assert abs(weighted_energy - E / 2) < 2e-3


# ---- free flights between wall hits, x = axial distance / d ----
def flight_beyond(x):
    """Chance that a cosine-law flight goes farther than x in one direction."""
    r = np.sqrt(x * x + 1)
    return 0.25 / (r * (x * x + 0.5 + x * r))


rng = np.random.default_rng(7)
u, azimuth = rng.random(1_000_000), 2 * np.pi * rng.random(1_000_000)
normal, side = np.sqrt(1 - u), np.sqrt(u) * np.cos(azimuth)
flight = np.sqrt(u) * np.sin(azimuth) * normal / (normal**2 + side**2)
for x in (0.25, 1.0, 3.0):      # sampling error is below 0.0005
    assert abs(np.mean(flight > x) - flight_beyond(x)) < 0.002
mean_square = 4 * quad(lambda x: x * flight_beyond(x), 0, np.inf)[0]
D_from_flights = 0.5 * mean_square * d**2 * v0 / d
assert abs(D_from_flights / D0 - 1) < 1e-5


# ---- free-molecular wall exchange, without any diffusion equation ----
def wall_exchange_mean(s, n=10000):
    """Mean reacted flux / arriving flux at mouth, for a tube of length 2L open
    at both ends; by symmetry its half is a pore with a mirror-like bottom."""
    x = np.linspace(0, 2 * L / d, n + 1)
    h = x[1]
    integral = 0.5 * x / (np.sqrt(x * x + 1) + x)   # integral of flight_beyond
    exchange = np.empty(n)
    exchange[0] = 1 - 2 * integral[1] / h
    exchange[1:] = -(integral[2:] - 2 * integral[1:-1] + integral[:-2]) / h
    from_mouth = np.diff(integral) / h
    column = -(1 - s) * exchange
    column[0] += 1
    hits = solve_toeplitz(column, from_mouth + from_mouth[::-1])
    return s * hits.mean()


s0 = 4 * k0 / v0
free_ratio = wall_exchange_mean(s0) / (s0 * effectiveness(phi))
# 3 %: the pore mouth and long free flights lower the ratio by about 1 %;
# the finite cell size raises it by about 0.5 %
assert abs(free_ratio - 1) < 0.03
E_free = apparent_energy(
    lambda T: wall_exchange_mean(4 * arrhenius(k0, E, T) / v0))
assert abs(E_free - E / 2) < 0.004      # pore mouth and long free flights


def fixed_pressure_rate(T):
    arrival = p_prec / np.sqrt(2 * np.pi * mass * kB * T)
    return arrival * wall_exchange_mean(4 * arrhenius(k0, E, T) / mean_speed(T))


E_pressure_free = apparent_energy(fixed_pressure_rate)
E_pressure = E / 2 - 0.75 * kB_eV * T0
assert abs(E_pressure_free - E_pressure) < 0.004

# ---- worked numbers ----
nm_min = 60 * 1e9
G_mouth = film_volume * k0 * c0 * nm_min
G_mean = film_volume * c0 * numerical_mean(k0, D0, L) * nm_min
T_pair = (580.0, 620.0)
pair_mouth = [film_volume * c0 * arrhenius(k0, E, T) * nm_min for T in T_pair]
pair_mean = [film_volume * c0 * nm_min
             * numerical_mean(arrhenius(k0, E, T), D0, L) for T in T_pair]
pair_lam = [L / thiele(arrhenius(k0, E, T), D0, L) for T in T_pair]

# ---- sizes of neglected effects ----
# free_path and outside_share treat all the gas as precursor. In light water
# vapour the precursor's path is shorter, but its diffusivity is larger, so
# outside_share is an overestimate.
free_path = kB * T0 / (np.sqrt(2) * np.pi * collision_diameter**2 * p_total)
mouth_share = (D0 / lam) * np.tanh(phi) / (v0 / 4)
bottom_share = d / (4 * L) / np.cosh(phi) / effectiveness(phi)
outside_share = porosity * (D0 / lam) / (free_path * v0 / 3 / gas_gap)
water_drop = p_prec / (p_total - p_prec) * np.sqrt(M_water / M_prec)
narrow_time = 0.005 * d * 1e9 / G_mouth
assert free_path > 100 * d and lam > 50 * d
assert max(mouth_share, bottom_share, outside_share, water_drop) < 0.1


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature T", T0, "K")
show("surface activation energy E", E, "eV", ".3f")
show("rate constant k at T", k0 * 1e3, "mm/s")
show("pore diameter d", d * 1e9, "nm")
show("pore length L", L * 1e6, "um")
show("precursor pressure", p_prec / const.torr, "Torr")
show("total pressure", p_total / const.torr, "Torr")
show("precursor molar mass (rough)", M_prec, "g/mol")
show("MnO lattice parameter (rough)", lattice * 1e9, "nm")
show("film volume per Mn", film_volume * 1e27, "nm^3")
show("mean speed v", v0, "m/s")
show("mouth concentration c0", c0 * 1e-6, "1/cm^3", ".3e")
show("Knudsen diffusivity D", D0 * 1e4, "cm^2/s")
show("mean square flight / d^2", mean_square, "", ".5f")
show("reaction probability per hit", s0, "", ".3e")
show("penetration depth lam", lam * 1e6, "um")
show("Thiele modulus phi", phi)
show("growth rate at mouth", G_mouth, "nm/min")
show("pore-averaged growth rate", G_mean, "nm/min")
for i, T in enumerate(T_pair):
    print(f"{T:.0f} K, fixed D and c0: mouth {pair_mouth[i]:.4f}, "
          f"average {pair_mean[i]:.5f} nm/min, lam {pair_lam[i]*1e6:.2f} um")
show("mouth rate ratio 620 K / 580 K", pair_mouth[1] / pair_mouth[0])
show("average rate ratio 620 K / 580 K", pair_mean[1] / pair_mean[0])
for length, ph, en in energies_by_length:
    print(f"L = {length*1e6:.0f} um: phi {ph:.3f}, E_app {en:.4f} eV, "
          f"E_app/E {en/E:.4f}")
for m, value in zip((0, 1, 2, 3), local_at):
    show(f"local activation energy at z = {m} lam", value, "eV", ".3f")
show("growth-weighted mean of local energy", weighted_energy, "eV", ".4f")
show("phi/sinh(2 phi) at phi = 3", kinetic_weight(3.0) - 0.5, "", ".4f")
show("wall-exchange rate / diffusion rate", free_ratio, "", ".4f")
show("wall-exchange E_app, fixed v and c0", E_free, "eV", ".4f")
show("thermal energy kB T", kB_eV * T0, "eV", ".4f")
show("shift from Knudsen D, kB T/4", kB_eV * T0 / 4, "eV", ".4f")
show("E_app at fixed pressure, formula", E_pressure, "eV", ".4f")
show("E_app at fixed pressure, wall exchange", E_pressure_free, "eV", ".4f")
show("flat-film E_app at fixed pressure", E - kB_eV * T0, "eV", ".4f")
show("mean free path if all gas were precursor (rough)", free_path * 1e6, "um", ".3g")
show("pore uptake / arrival at mouth", 100 * mouth_share, "%", ".2g")
show("bottom-face uptake / wall uptake", 100 * bottom_share, "%", ".2g")
show("assumed array open area", 100 * porosity, "%")
show("assumed gas layer above array", gas_gap * 100, "cm")
show("array uptake / outside supply if all gas were precursor", 100 * outside_share, "%", ".2g")
show("water depletion deep in pore", 100 * water_drop, "%", ".2g")
show("diffusion time L^2/D", L**2 / D0 * 1e3, "ms", ".2g")
show("time for 1 % narrowing at mouth", narrow_time, "min", ".2g")
show("loss of d^3 conductance at 1 % narrowing", 100 * (1 - 0.99**3), "%", ".2g")
print("all assertions hold")
```

Running it gives:

```
temperature T: 600 K
surface activation energy E: 0.550 eV
rate constant k at T: 1 mm/s
pore diameter d: 100 nm
pore length L: 100 um
precursor pressure: 0.01 Torr
total pressure: 0.1 Torr
precursor molar mass (rough): 241 g/mol
MnO lattice parameter (rough): 0.444 nm
film volume per Mn: 0.02188 nm^3
mean speed v: 229.6 m/s
mouth concentration c0: 1.609e+14 1/cm^3
Knudsen diffusivity D: 0.07653 cm^2/s
mean square flight / d^2: 0.66667
reaction probability per hit: 1.742e-05
penetration depth lam: 13.83 um
Thiele modulus phi: 7.23
growth rate at mouth: 0.2113 nm/min
pore-averaged growth rate: 0.02923 nm/min
580 K, fixed D and c0: mouth 0.1464, average 0.02433 nm/min, lam 16.62 um
620 K, fixed D and c0: mouth 0.2978, average 0.03470 nm/min, lam 11.65 um
mouth rate ratio 620 K / 580 K: 2.034
average rate ratio 620 K / 580 K: 1.426
L = 5 um: phi 0.361, E_app 0.5274 eV, E_app/E 0.9589
L = 20 um: phi 1.446, E_app 0.3636 eV, E_app/E 0.6611
L = 100 um: phi 7.230, E_app 0.2750 eV, E_app/E 0.5000
local activation energy at z = 0 lam: 0.550 eV
local activation energy at z = 1 lam: 0.275 eV
local activation energy at z = 2 lam: -0.000 eV
local activation energy at z = 3 lam: -0.275 eV
growth-weighted mean of local energy: 0.2750 eV
phi/sinh(2 phi) at phi = 3: 0.0149
wall-exchange rate / diffusion rate: 0.9945
wall-exchange E_app, fixed v and c0: 0.2725 eV
thermal energy kB T: 0.0517 eV
shift from Knudsen D, kB T/4: 0.0129 eV
E_app at fixed pressure, formula: 0.2362 eV
E_app at fixed pressure, wall exchange: 0.2338 eV
flat-film E_app at fixed pressure: 0.4983 eV
mean free path if all gas were precursor (rough): 388 um
pore uptake / arrival at mouth: 0.96 %
bottom-face uptake / wall uptake: 0.00026 %
assumed array open area: 10 %
assumed gas layer above array: 1 cm
array uptake / outside supply if all gas were precursor: 1.9 %
water depletion deep in pore: 3 %
diffusion time L^2/D: 1.3 ms
time for 1 % narrowing at mouth: 2.4 min
loss of d^3 conductance at 1 % narrowing: 3 %
all assertions hold
```
